**Trajectory lifetime in chaotic dynamics and exact reversal of integer Verlet**

Two runs that differ by random errors of rms displacement $s$ per step separate to a tolerance $\Delta$ after about $t^*=\lambda^{-1}\ln(\Delta\sqrt{e^{2\lambda h}-1}/s)$, where $\lambda$ is the largest Lyapunov exponent and $h$ the time step. The program measures $\lambda$ in a 32-atom repulsive model and, separately, the times at which runs diverge through roundoff or force noise. It asserts that these times agree with the estimate within $\ln(192)/\lambda$, about 2 ps, and that the delay between two noise levels follows the logarithmic law within 30%. It also checks the force against finite differences of the energy, and the accumulation formula against a random simulation. For $\lambda$ from 1 to 10 per ps, the output gives lifetimes of about 30 to 3 ps for roundoff and 12 to 1.3 ps for force differences of $10^{-6}$ eV/Å. Further assertions require integer Verlet to recover every starting integer after 9100 steps each way, also with a coarsely rounded force. Double-precision Verlet and an integer run whose force keeps a memory of the previous step are required to miss the start, and the output shows errors of about 3 to 4 Å.

## Check in Python

```python
"""
Result under test: two chaotic trajectories that differ by random errors of rms
size s (displacement per step) separate to a tolerance D after about
    t = (1/lam) * ln( D * sqrt(exp(2*lam*h) - 1) / s ),
and Verlet in integers, X_next = 2 X - X_previous + G(X), reverses exactly
whenever the integer G is a single-valued function of X.
lam: largest Lyapunov exponent (1/ps); h: time step (ps); positions in angstrom;
masses in u; energies in eV. Model: atoms in a periodic cube with the pair
repulsion A*(1 - r^2/R^2)^4 for r < R.
Position arrays have shape (..., 3, atoms).
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)
box, reach, strength, mass, h = 10.0, 4.0, 2.0, 50.0, 0.002
atoms, replicas, tolerance = 32, 6, 0.1
# acceleration in angstrom/ps^2 produced by 1 eV/angstrom acting on 1 u
unit = const.e / (const.angstrom * const.atomic_mass) * 1e-14
boltzmann = const.k / const.e
stiffness = 8 * strength / reach**2 * unit / mass


def acceleration(x):
    d = x[..., :, None] - x[..., None, :]
    d -= box * np.rint(d * (1 / box))
    s = np.maximum(1 - (d * d).sum(-3) / reach**2, 0)
    d *= (stiffness * s * s * s)[..., None, :, :]
    return d.sum(-1)


def potential(x):
    d = x[:, :, None] - x[:, None, :]
    d -= box * np.rint(d / box)
    s = np.maximum(1 - (d * d).sum(0) / reach**2, 0)
    return strength * (s**4)[np.triu_indices(atoms, 1)].sum()


def run(x, v, steps, noise=None):
    """Velocity Verlet; noise is the rms random acceleration error."""
    def field(y):
        a = acceleration(y)
        return a if noise is None else a + noise * rng.standard_normal(y.shape)
    a = field(x)
    for _ in range(steps):
        v = v + 0.5 * h * a
        x = x + h * v
        a = field(x)
        v = v + 0.5 * h * a
    return x, v


def rms(d):
    return np.sqrt((d * d).mean(axis=(-2, -1)))


# Equilibrated starting points, all with the same total energy
corners = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
cells = np.array([[i, j, k] for i in (0, 1) for j in (0, 1) for k in (0, 1)])
lattice = ((cells[:, None] + corners[None]).reshape(-1, 3) * box / 2).T
start_temperature = 1000.0
v = rng.standard_normal((replicas, 3, atoms))
v -= v.mean(-1, keepdims=True)
wanted = 3 * (atoms - 1) * boltzmann * start_temperature * unit / mass
v *= np.sqrt(wanted / (v * v).sum((1, 2), keepdims=True))
x, v = run(np.repeat(lattice[None], replicas, 0), v, 2500)

# Force against finite differences of the energy
worst = 0.0
for c, i in [(0, 0), (1, 9), (2, 30)]:
    e = np.zeros((3, atoms))
    e[c, i] = 1e-4
    slope = (potential(x[0] + e) - potential(x[0] - e)) / 2e-4
    worst = max(worst, abs(acceleration(x[0])[c, i] * mass / unit + slope))
assert worst < 1e-5

# Lyapunov exponent by repeated renormalisation of a small separation
metric, small, chunk, chunks, skipped = 10.0, 1e-6, 50, 160, 20
dx = rng.standard_normal(x.shape)
dx *= small / np.sqrt((dx * dx).sum((1, 2), keepdims=True))
dv = np.zeros_like(v)
x_before = x.copy()
logs, sum_a2, sum_v2 = [], 0.0, 0.0
for k in range(chunks):
    xx, vv = run(np.stack([x, x + dx]), np.stack([v, v + dv]), chunk)
    x, v = xx[0], vv[0]
    dx, dv = xx[1] - x, vv[1] - v
    size = np.sqrt((dx**2 + (dv / metric)**2).sum((1, 2), keepdims=True))
    if k >= skipped:
        logs.append(np.log(size[:, 0, 0] / small))
        sum_a2 += (acceleration(x)**2).sum()
        sum_v2 += (v**2).sum()
    dx, dv = dx * small / size, dv * small / size
each = np.mean(logs, axis=0) / (chunk * h)
lam, lam_error = each.mean(), each.std(ddof=1) / np.sqrt(replicas)
omega = np.sqrt(sum_a2 / sum_v2)
temperature = (sum_v2 / (len(logs) * replicas) * mass / unit
               / (3 * (atoms - 1) * boltzmann))
wander = np.sqrt(3 * np.mean((x - x_before)**2))
assert lam > 5 * lam_error


def seed(rate, s):
    return s / np.sqrt(np.expm1(2 * rate * h))


def lifetime(rate, s):
    return np.log(tolerance / seed(rate, s)) / rate


def kick(force_error):
    """Displacement equivalent of one step's random force error."""
    return h * force_error * unit / mass / omega


# Accumulation law against a random simulation of the recursion
count = int(4 / (lam * h))
walk = np.zeros(4000)
for _ in range(count):
    walk = np.exp(lam * h) * walk + rng.standard_normal(walk.size)
simulated = np.sqrt(np.mean(walk**2))
formula = seed(lam, 1.0) * np.exp(lam * h * count)
assert abs(simulated / formula - 1) < 0.06  # sampling error is about 0.011

# Free divergence: reference, shifted origin, and two levels of force noise
levels = np.array([0.0, 0.0, 1e-6, 1e-10])
noise = (levels * unit / mass)[:, None, None, None]
shift = np.array([0.0, 1 / 3, 0.0, 0.0])[:, None, None, None]
x4, v4 = x[None] + shift, np.repeat(v[None], 4, 0)
crossing = np.full((3, replicas), np.nan)
elapsed = 0
while np.isnan(crossing).any() and elapsed < 18000:
    x4, v4 = run(x4, v4, 25, noise)
    elapsed += 25
    apart = rms((x4 - shift)[1:] - x4[0])
    crossing[np.isnan(crossing) & (apart > tolerance)] = elapsed * h
assert not np.isnan(crossing).any()
t_round, t_force, t_fine = crossing.mean(1)
spacing = np.spacing(box)
s_round = spacing / np.sqrt(6)
s_force, s_fine = kick(levels[2]), kick(levels[3])
# The estimate drops the projection on one growing direction among 6*atoms,
# a factor sqrt(6*atoms); its square also allows for fluctuating growth.
for measured, s in [(t_round, s_round), (t_force, s_force), (t_fine, s_fine)]:
    assert abs(lam * (measured - lifetime(lam, s))) < np.log(6 * atoms)
# Prefactors cancel in the delay between noise levels; sampling error remains.
delay_law = np.log(levels[2] / levels[3]) / lam
assert abs((t_fine - t_force) / delay_law - 1) < 0.3

# Integer Verlet on a grid of 2^50 points per box edge
side = 2**50
cell = box / side


def impulse(X, grain):
    D = X[:, :, None] - X[:, None, :]
    D = ((D + side // 2) & (side - 1)) - side // 2
    d = D * cell
    s = np.maximum(1 - (d * d).sum(0) / reach**2, 0)
    pair = (stiffness * h * h / (cell * grain)) * (s * s * s) * d
    return grain * np.rint(pair).astype(np.int64).sum(-1)


def integer_run(old, new, steps, grain=1, memory=0):
    """memory = M leaves 1/M of the change from the last force unconverged."""
    used = None
    for _ in range(steps):
        g = impulse(new, grain)
        if memory:
            used = g if used is None else g + (used - g) // memory
            g = used
        old, new = new, 2 * new - old + g
    return old, new


x0, v0 = x[0], v[0]
X0 = np.rint(x0 / cell).astype(np.int64)
X1 = np.rint((x0 + h * v0 + 0.5 * h * h * acceleration(x0)) / cell)
X1 = X1.astype(np.int64)
early = 250
agreement = rms(integer_run(X0, X1, early - 1)[1] * cell
                - run(x0, v0, early)[0])
assert agreement < 1e-7

long_steps = int(1.5 * t_round / h)
short_steps = int(0.25 * t_round / h)


def double_return(steps):
    xe, ve = run(x0, v0, steps)
    return rms(run(xe, -ve, steps)[0] - x0)


def integer_return(grain=1, memory=0):
    a, b = integer_run(X0, X1, long_steps, grain, memory)
    if not memory:
        assert np.array_equal((b - a).sum(1), (X1 - X0).sum(1))
        assert not np.array_equal(b, X0)
    c, d = integer_run(b, a, long_steps, grain, memory)
    wrong = np.count_nonzero(d != X0) + np.count_nonzero(c != X1)
    return wrong, rms((d - X0) * cell)


short_error, long_error = double_return(short_steps), double_return(long_steps)
assert short_error < 1e-6 and long_error > tolerance
grain = int(round(h * h * levels[2] * unit / mass / cell))
wrong_plain, error_plain = integer_return()
wrong_coarse, error_coarse = integer_return(grain=grain)
wrong_memory, error_memory = integer_return(memory=10**6)
assert wrong_plain == 0 and wrong_coarse == 0
assert wrong_memory > 0 and error_memory > tolerance

atomic_force = (const.physical_constants["Hartree energy in eV"][0]
                / (const.physical_constants["Bohr radius"][0] / const.angstrom))
print(f"atoms {atoms}, mass {mass:.0f} u, box {box:.0f} A, step {h*1e3:.0f} fs")
print(f"repulsion strength {strength:.0f} eV, range {reach:.0f} A")
print(f"starting temperature {start_temperature:.0f} K")
print(f"mean kinetic temperature {temperature:.0f} K")
print(f"independent replicas {replicas}")
print(f"rms atom displacement in {chunks*chunk*h:.0f} ps: {wander:.2f} A")
print(f"largest force-check deviation {worst:.1e} eV/A")
print(f"Lyapunov exponent {lam:.2f} +- {lam_error:.2f} 1/ps")
print(f"typical frequency omega {omega:.2f} rad/ps")
print(f"tolerance on rms separation {tolerance} A")
print(f"accumulation law, simulated/formula {simulated/formula:.3f}")
print(f"spacing of doubles at 10 A {spacing:.3e} A")
print(f"difference per step s, independent roundoff {s_round:.3e} A")
print(f"velocity kick of 1e-6 eV/A error {s_force*omega:.3e} A/ps")
print(f"its displacement equivalent s {s_force:.3e} A")
print(f"1e-6 hartree/bohr = {1e-6*atomic_force:.3e} eV/A")
for rate in (1.0, 10.0):
    print(f"-- exponent {rate:.0f} 1/ps --")
    print(f"effective seed, roundoff {seed(rate, s_round):.2e} A")
    print(f"effective seed, 1e-6 eV/A {seed(rate, s_force):.2e} A")
    print(f"lifetime, roundoff {lifetime(rate, s_round):.2f} ps")
    print(f"lifetime, 1e-6 eV/A {lifetime(rate, s_force):.2f} ps")
    t_atomic = lifetime(rate, kick(1e-6 * atomic_force))
    print(f"lifetime, 1e-6 hartree/bohr {t_atomic:.2f} ps")
    print(f"gain per extra decimal digit {np.log(10)/rate:.3f} ps")
print("-- model: mean measured lifetime, estimate --")
print(f"roundoff {t_round:.2f} ps, {lifetime(lam, s_round):.2f} ps")
print(f"1e-6 eV/A {t_force:.2f} ps, {lifetime(lam, s_force):.2f} ps")
print(f"1e-10 eV/A {t_fine:.2f} ps, {lifetime(lam, s_fine):.2f} ps")
print(f"delay 1e-6 to 1e-10: {t_fine-t_force:.2f} ps, law {delay_law:.2f} ps")
print("-- forward and back --")
print(f"integer grid spacing {cell:.3e} A")
print(f"integer minus double at {early*h:.1f} ps: {agreement:.1e} A rms")
print(f"short run {short_steps} steps = {short_steps*h:.2f} ps each way")
print(f"double precision, short: return error {short_error:.1e} A")
print(f"long run {long_steps} steps = {long_steps*h:.2f} ps each way")
print(f"double precision, long: return error {long_error:.2f} A")
print(f"integers compared after return {2*X0.size}")
print(f"integer Verlet: {wrong_plain} differ, error {error_plain:.1f} A")
print(f"pair force rounded to 1e-6 eV/A: grain {grain} grid units")
print(f"coarse force: {wrong_coarse} differ, error {error_coarse:.1f} A")
print(f"force with 1e-6 memory: {wrong_memory} differ, "
      f"error {error_memory:.2f} A")
print("PASS")
```

Printed output:

```
atoms 32, mass 50 u, box 10 A, step 2 fs
repulsion strength 2 eV, range 4 A
starting temperature 1000 K
mean kinetic temperature 383 K
independent replicas 6
rms atom displacement in 16 ps: 4.37 A
largest force-check deviation 2.2e-10 eV/A
Lyapunov exponent 2.64 +- 0.11 1/ps
typical frequency omega 12.07 rad/ps
tolerance on rms separation 0.1 A
accumulation law, simulated/formula 1.000
spacing of doubles at 10 A 1.776e-15 A
difference per step s, independent roundoff 7.252e-16 A
velocity kick of 1e-6 eV/A error 3.859e-07 A/ps
its displacement equivalent s 3.197e-08 A
1e-6 hartree/bohr = 5.142e-05 eV/A
-- exponent 1 1/ps --
effective seed, roundoff 1.15e-14 A
effective seed, 1e-6 eV/A 5.05e-07 A
lifetime, roundoff 29.80 ps
lifetime, 1e-6 eV/A 12.20 ps
lifetime, 1e-6 hartree/bohr 8.26 ps
gain per extra decimal digit 2.303 ps
-- exponent 10 1/ps --
effective seed, roundoff 3.59e-15 A
effective seed, 1e-6 eV/A 1.58e-07 A
lifetime, roundoff 3.10 ps
lifetime, 1e-6 eV/A 1.34 ps
lifetime, 1e-6 hartree/bohr 0.94 ps
gain per extra decimal digit 0.230 ps
-- model: mean measured lifetime, estimate --
roundoff 12.13 ps, 11.48 ps
1e-6 eV/A 4.78 ps, 4.81 ps
1e-10 eV/A 8.19 ps, 8.30 ps
delay 1e-6 to 1e-10: 3.41 ps, law 3.49 ps
-- forward and back --
integer grid spacing 8.882e-15 A
integer minus double at 0.5 ps: 8.5e-12 A rms
short run 1516 steps = 3.03 ps each way
double precision, short: return error 6.5e-13 A
long run 9100 steps = 18.20 ps each way
double precision, long: return error 2.93 A
integers compared after return 192
integer Verlet: 0 differ, error 0.0 A
pair force rounded to 1e-6 eV/A: grain 86906 grid units
coarse force: 0 differ, error 0.0 A
force with 1e-6 memory: 192 differ, error 3.63 A
PASS
```
